**Union-find threshold for connected amorphous ion tracks**

Equal disks of radius $r$, placed at random with fluence $F$, represent parallel amorphous tracks in a thin film; $\eta=\pi r^2F$ is the reduced fluence and $\phi=1-e^{-\eta}$ the covered fraction. The program finds the threshold by requiring that the amorphous phase wind around a periodic square in two independent directions as often as in none. The output gives $\eta_c=1.1293\pm0.0022$ and $\phi_c=0.6767\pm0.0007$, where the errors are sampling errors. The program asserts that the winding ranks agree with component counts on a ninefold periodic cover, and that the ranks of the amorphous and rasterized crystalline phases add to two in the films that the pixel size can resolve. It also asserts agreement of the Poisson average with films of random disk number, of the coverage formulas with random probes, of the thresholds for $L=20r$ and $L=40r$ with each other, and of $\phi_c$ with the known value 0.676 within 0.005. For a track radius of 5 nm the threshold fluence is $1.44\times10^{12}$ ions/cm². The remaining output sizes the effects of contacts, radius errors and spread, narrowing with depth, beam divergence, and thermal regrowth for rough or assumed inputs. For regrowth caused by later ions it gives only the covered fraction. Any regrowth rim wider than the track keeps amorphous pieces from different ions separated by crystal, so the fluence that regains $\phi_c$ is not a shifted threshold: with such a rim, no fluence connects the tracks.

## Numerical check

```python
"""
Result under test: equal disks of radius r placed at random in a plane first form
an unbounded connected network at eta = pi r^2 F near 1.128, where the covered
area fraction 1 - exp(-eta) is near 0.676.  F is the fluence (disks per area).
The disks are the cross-sections of parallel amorphous ion tracks in a thin film.
Simulation lengths are in units of r.  'Winding rank' is the number of independent
directions (0, 1, 2) in which a phase closes on itself around a periodic square.
"""
import numpy as np
from scipy import constants
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.spatial import cKDTree
from scipy.special import gammainc

rng = np.random.default_rng(20417)


def wrap_times(edges, node_count, never):
    """Union-find with cell offsets (complex integers).
    Returns times of the first winding loop and of the first independent second
    one, and the parent list.  Edges are (node, node, time, cell shift)."""
    parent = list(range(node_count))
    size = [1] * node_count
    offset = [0j] * node_count
    first_time, first_loop = never, None
    for i, j, time, shift in edges:
        loop = shift
        while parent[i] != i:
            loop += offset[i]
            i = parent[i]
        while parent[j] != j:
            loop -= offset[j]
            j = parent[j]
        if i != j:
            if size[i] >= size[j]:
                parent[j] = i
                offset[j] = loop
                size[i] += size[j]
            else:
                parent[i] = j
                offset[i] = -loop
                size[j] += size[i]
        elif loop != 0:
            if first_loop is None:
                first_time, first_loop = time, loop
            elif (first_loop.conjugate() * loop).imag != 0:
                return first_time, time, parent
    return first_time, never, parent


def torus_edges(points, box, radius=1.0, radii=None):
    """Overlapping pairs on the periodic square, ordered by the later disk."""
    reach = 2 * radius if radii is None else 2 * radii.max()
    pairs = cKDTree(points, boxsize=box).query_pairs(reach, output_type="ndarray")
    delta = points[pairs[:, 1]] - points[pairs[:, 0]]
    cell = -np.rint(delta / box)
    if radii is not None:
        distance = np.hypot(*(delta + box * cell).T)
        keep = distance < radii[pairs[:, 0]] + radii[pairs[:, 1]]
        pairs, cell = pairs[keep], cell[keep]
    time = pairs.max(axis=1) + 1
    order = np.argsort(time, kind="stable")
    shift = cell[:, 0] + 1j * cell[:, 1]
    return zip(pairs[order, 0].tolist(), pairs[order, 1].tolist(),
               time[order].tolist(), shift[order].tolist())


def disks_to_place(box):
    """Enough disks to pass the threshold; later events count as 'never'."""
    return int((1.13 + 20 / box) * box**2 / np.pi)


def sample_torus(box, trials, two_radii=None):
    count = disks_to_place(box)
    events = np.empty((trials, 2))
    for k in range(trials):
        points = rng.random((count, 2)) * box
        radii = None if two_radii is None else rng.choice(two_radii, count)
        events[k] = wrap_times(torus_edges(points, box, radii=radii),
                               count, count + 1)[:2]
    return events


def solve_eta(event_columns, eta_per_disk, level):
    """Reduced fluence at which the Poisson-averaged probabilities sum to level."""
    def excess(eta):
        return sum(np.mean(gammainc(c, eta / eta_per_disk))
                   for c in event_columns) - level
    return brentq(excess, 0.1, 4.0)


def threshold(events, eta_per_disk):
    """Root of P(rank 2) = P(rank 0), with its standard error."""
    eta = solve_eta(events.T, eta_per_disk, 1.0)

    def score(value):
        return gammainc(events, value / eta_per_disk).sum(axis=1)
    slope = (score(eta + 0.01).mean() - score(eta - 0.01).mean()) / 0.02
    return eta, score(eta).std(ddof=1) / np.sqrt(len(events)) / slope


def component_labels(points, reach, box=None):
    pairs = cKDTree(points, boxsize=box).query_pairs(reach, output_type="ndarray")
    n = len(points)
    graph = coo_matrix((np.ones(len(pairs)), (pairs[:, 0], pairs[:, 1])),
                       shape=(n, n))
    return connected_components(graph, directed=False)


def components_on_cover(points, box, copies):
    """Number of clusters when the film is repeated copies x copies times."""
    tiles = box * np.array([(a, b) for a in range(copies) for b in range(copies)])
    lifted = (points[None] + tiles[:, None]).reshape(-1, 2)
    return component_labels(lifted % (box * copies), 2.0, box * copies)[0]


# Test: winding rank against component counts on a ninefold cover; tree depth.
small_box = 10.0
small_count = disks_to_place(small_box)
deepest = 0
for k in range(40):
    points = rng.random((small_count, 2)) * small_box
    first, second, parent = wrap_times(torus_edges(points, small_box),
                                       small_count, small_count + 1)
    if k == 0:
        demo_first, demo_second = first, second
    for n in {first - 1, first, second - 1, min(second, small_count)}:
        rank = (first <= n) + (second <= n)
        missing = (9 * components_on_cover(points[:n], small_box, 1)
                   - components_on_cover(points[:n], small_box, 3))
        if rank == 0:
            assert missing == 0
        elif rank == 1:
            assert missing > 0 and missing % 6 == 0
        else:
            assert missing == 8
    for node in range(small_count):
        depth = 0
        while parent[node] != node:
            node = parent[node]
            depth += 1
        deepest = max(deepest, depth)
assert deepest <= np.log2(small_count)

# Test: the ranks of covered and uncovered phases add to two.  The uncovered
# phase is rasterized; films too close to a change of rank for the pixel size
# (clearance below pixel/sqrt(2)) are left out.
grid = 120
pixel = small_box / grid
assert 0.06 > pixel / np.sqrt(2)
axis = (np.arange(grid) + 0.5) * pixel
centres = np.stack(np.meshgrid(axis, axis, indexing="ij"), -1).reshape(-1, 2)
index = np.arange(grid**2).reshape(grid, grid)
rank_cases = [0, 0, 0]
for k in range(60):
    points = rng.random((2 * small_count, 2)) * small_box
    first, second, _ = wrap_times(torus_edges(points, small_box),
                                  len(points), len(points))
    n = (int(0.8 * first), (first + second - 1) // 2, int(1.2 * second))[k % 3]
    film = points[:n]
    ranks = []
    for radius in (0.995, 1.0, 1.06):
        a, b, _ = wrap_times(torus_edges(film, small_box, radius),
                             len(film), np.inf)
        ranks.append(int(a < np.inf) + int(b < np.inf))
    if len(set(ranks)) > 1:
        continue
    distance, _ = cKDTree(film, boxsize=small_box).query(centres)
    vacant = (distance > 1.0).reshape(grid, grid)
    edges = []
    for direction, step in ((0, 1 + 0j), (1, 1j)):
        both = vacant & np.roll(vacant, -1, axis=direction)
        neighbour = np.roll(index, -1, axis=direction)
        at_edge = np.indices((grid, grid))[direction] == grid - 1
        shift = np.where(at_edge, step, 0j)
        edges += list(zip(index[both].tolist(), neighbour[both].tolist(),
                          [1] * int(both.sum()), shift[both].tolist()))
    a, b, _ = wrap_times(edges, grid**2, np.inf)
    assert ranks[1] + int(a < np.inf) + int(b < np.inf) == 2
    rank_cases[ranks[1]] += 1
assert min(rank_cases) > 0

# Main calculation: thresholds on periodic squares of three sizes.
sizes = {10.0: 2000, 20.0: 2000, 40.0: 800}
table = {}
for box, trials in sizes.items():
    events = sample_torus(box, trials)
    per_disk = np.pi / box**2
    eta, error = threshold(events, per_disk)
    table[box] = dict(events=events, eta=eta, error=error,
                      first=solve_eta([events[:, 0]], per_disk, 0.5),
                      second=solve_eta([events[:, 1]], per_disk, 0.5),
                      spread=events[:, 0].std(ddof=1) * per_disk)
middle, large = table[20.0], table[40.0]
assert abs(middle["eta"] - large["eta"]) < 4 * np.hypot(middle["error"],
                                                        large["error"])
assert large["spread"] < 0.6 * table[10.0]["spread"]
assert (large["second"] - large["first"]
        < 0.6 * (table[10.0]["second"] - table[10.0]["first"]))
weights = np.array([middle["error"], large["error"]]) ** -2.0
eta_c = np.dot(weights, [middle["eta"], large["eta"]]) / weights.sum()
eta_error = weights.sum() ** -0.5
phi_c = 1 - np.exp(-eta_c)
phi_error = np.exp(-eta_c) * eta_error
assert abs(phi_c - 0.676) < 0.005

# Test: Poisson averaging against films whose disk number is drawn at random.
test_eta, film_number = 1.1, 1500
seen = np.zeros(3)
for _ in range(film_number):
    n = rng.poisson(test_eta * small_box**2 / np.pi)
    points = rng.random((n, 2)) * small_box
    a, b, _ = wrap_times(torus_edges(points, small_box), n, np.inf)
    seen[int(a < np.inf) + int(b < np.inf)] += 1 / film_number
averaged = gammainc(table[10.0]["events"],
                    test_eta * small_box**2 / np.pi).mean(axis=0)
allowed = 4 * np.sqrt(0.25 / film_number + 0.25 / sizes[10.0])
assert abs(seen[0] - (1 - averaged[0])) < allowed
assert abs(seen[2] - averaged[1]) < allowed


def amorphous_fraction(eta, rim):
    """Fraction left amorphous if each ion regrows old damage out to rim (in r)."""
    return (1 - np.exp(-eta * rim**2)) / rim**2


def probed_fraction(eta, rim, films=1500, box=12.0):
    """Same fraction from explicit ion sequences: the last ion in reach decides."""
    total = 0.0
    for _ in range(films):
        n = rng.poisson(eta * box**2 / np.pi)
        ions = rng.random((n, 1, 2)) * box
        delta = ions - rng.random((1, 100, 2)) * box
        delta -= box * np.rint(delta / box)
        distance = np.hypot(delta[..., 0], delta[..., 1])
        reached = distance < rim
        last = n - 1 - np.argmax(reached[::-1], axis=0)
        total += np.mean(reached.any(axis=0)
                         & (distance[last, np.arange(100)] < 1.0))
    return total / films


# Worked example: rough values for fullerene-ion tracks in a germanium film.
radius_nm = 5.0
thickness_nm = 30.0
gap_nm = 200.0
radius_doubt_nm = 0.5
exit_radius_nm = 4.0
divergence_deg = 0.5
rim_nm = 5.5
regrowth_energy_eV = 2.2
regrowth_prefactor_nm_s = 3e16
use_K, anneal_K = 300.0, 600.0
per_cm2 = 1e14


def fluence(eta, radius):
    return eta / (np.pi * radius**2) * per_cm2


fluence_c = fluence(eta_c, radius_nm)

# Test: coverage with and without regrowth against random probes.
rim = rim_nm / radius_nm
probe_plain = probed_fraction(eta_c, 1.0)
probe_rim = probed_fraction(eta_c, rim)
assert abs(probe_plain - phi_c) < 0.012
assert abs(probe_rim - amorphous_fraction(eta_c, rim)) < 0.012
eta_rim = brentq(lambda e: amorphous_fraction(e, rim) - phi_c, 0.5, 20.0)
largest_rim_nm = radius_nm / np.sqrt(phi_c)

# Square film between two contacts; both contacts are one node, and reaching
# it on the right carries a cell shift, so a crossing is a winding loop.
gap = gap_nm / radius_nm
open_count = int(1.9 * gap**2 / np.pi)
open_trials = 400
crossing = np.empty(open_trials)
for k in range(open_trials):
    points = rng.random((open_count, 2)) * gap
    pairs = cKDTree(points).query_pairs(2.0, output_type="ndarray")
    left = np.flatnonzero(points[:, 0] < 1)
    right = np.flatnonzero(points[:, 0] > gap - 1)
    touching = np.concatenate([left, right])
    start = np.concatenate([pairs[:, 0], np.full(len(touching), open_count)])
    end = np.concatenate([pairs[:, 1], touching])
    time = np.concatenate([pairs.max(axis=1), touching]) + 1
    shift = np.zeros(len(start), complex)
    shift[len(start) - len(right):] = 1
    order = np.argsort(time, kind="stable")
    crossing[k] = wrap_times(zip(start[order].tolist(), end[order].tolist(),
                                 time[order].tolist(), shift[order].tolist()),
                             open_count + 1, open_count + 1)[0]
    if k < 30 and crossing[k] <= open_count:
        for n in (int(crossing[k]) - 1, int(crossing[k])):
            labels = component_labels(points[:n], 2.0)[1]
            joined = np.intersect1d(labels[left[left < n]],
                                    labels[right[right < n]]).size > 0
            assert joined == (n == crossing[k])
open_eta = [solve_eta([crossing], np.pi / gap**2, q) for q in (0.16, 0.5, 0.84)]

# Radius spread: half the tracks 20 % narrower, half 20 % wider.
two_radii = np.array([0.8, 1.2])
mean_square = np.mean(two_radii**2)
mixed_eta, mixed_error = threshold(sample_torus(20.0, 1000, two_radii),
                                   np.pi * mean_square / 20.0**2)
mixed_phi = 1 - np.exp(-mixed_eta)
assert abs(mixed_phi - phi_c) < 0.015
mixed_change = 100 * (mixed_eta / mean_square / eta_c - 1)
mixed_change_error = 100 * np.hypot(mixed_error / mixed_eta, eta_error / eta_c)

# Beam divergence: bound on how much closer two tracks come than at mid-depth.
tangent = np.tan(np.radians(divergence_deg))
separation = rng.uniform(-12, 12, (20000, 1, 2))
angle = rng.uniform(0, 2 * np.pi, (2, 20000))
steep = tangent * np.sqrt(rng.random((2, 20000)))
slopes = steep[..., None] * np.stack([np.cos(angle), np.sin(angle)], -1)
depth = np.linspace(-thickness_nm / 2, thickness_nm / 2, 31)[None, :, None]
track_gap = np.linalg.norm(separation + (slopes[0] - slopes[1])[:, None] * depth,
                           axis=2)
approach = np.linalg.norm(separation[:, 0], axis=1) - track_gap.min(axis=1)
assert approach.max() <= thickness_nm * tangent
divergence_drop = 100 * (1 - (1 + thickness_nm * tangent / 2 / radius_nm) ** -2)

# Thermal regrowth of the amorphous wall.
k_eV = constants.k / constants.e


def regrowth_speed(temperature):
    return regrowth_prefactor_nm_s * np.exp(-regrowth_energy_eV
                                            / (k_eV * temperature))


print("one film, L=10r: disks at 1st, 2nd winding:", demo_first, demo_second)
print("deepest union-find tree in test:", deepest)
print(f"bound log2(N) for N={small_count}: {np.log2(small_count):.2f}")
print("complementarity films, rank 0,1,2:", *rank_cases)
for box, row in table.items():
    print(f"L/r={box:.0f}: films {sizes[box]}, eta_c {row['eta']:.4f}"
          f" +- {row['error']:.4f}")
    print(f"  median eta, 1st and 2nd winding: {row['first']:.3f}"
          f" {row['second']:.3f}")
    print(f"  std of eta at 1st winding, by count: {row['spread']:.3f}")
print(f"combined eta_c (L/r=20,40): {eta_c:.4f} +- {eta_error:.4f}")
print(f"covered fraction phi_c: {phi_c:.4f} +- {phi_error:.4f}")
print(f"Poisson films, eta={test_eta}: P(rank 0), P(rank 2):"
      f" {seen[0]:.3f} {seen[2]:.3f}")
print(f"  same from averaged counts: {1-averaged[0]:.3f} {averaged[1]:.3f}")
print(f"coverage from probes at eta_c: {probe_plain:.4f}")
print(f"track radius (rough): {radius_nm:.1f} nm")
print(f"film thickness: {thickness_nm:.0f} nm")
print(f"threshold fluence: {fluence_c:.3e} ions/cm2")
print(f"  the same: {fluence_c*1e-16:.3e} ions/angstrom2")
print(f"contact gap and width: {gap_nm:.0f} nm; films {open_trials}")
print(f"  median crossing eta: {open_eta[1]:.3f}")
print(f"  median crossing fluence: {fluence(open_eta[1], radius_nm):.3e} ions/cm2")
print(f"  16 % crossed at: {fluence(open_eta[0], radius_nm):.3e} ions/cm2")
print(f"  84 % crossed at: {fluence(open_eta[2], radius_nm):.3e} ions/cm2")
for r in (radius_nm - radius_doubt_nm, radius_nm + radius_doubt_nm):
    print(f"threshold if radius is {r:.1f} nm: {fluence(eta_c, r):.3e} ions/cm2")
print(f"radii +-20 %: phi_c {mixed_phi:.4f} +- {np.exp(-mixed_eta)*mixed_error:.4f}")
print(f"  fluence change: {mixed_change:.1f} +- {mixed_change_error:.1f} %")
print(f"exit radius (assumed): {exit_radius_nm:.1f} nm")
print(f"  exit-face threshold: {fluence(eta_c, exit_radius_nm):.3e} ions/cm2")
print(f"beam cone half-angle (assumed): {divergence_deg:.1f} deg")
print(f"  largest fluence decrease: {divergence_drop:.1f} %")
print(f"regrowth rim outer radius (assumed): {rim_nm:.1f} nm")
print(f"  coverage at eta_c, formula: {amorphous_fraction(eta_c, rim):.4f}")
print(f"  coverage at eta_c, probes: {probe_rim:.4f}")
print(f"  fluence to regain phi_c: {fluence(eta_rim, radius_nm):.3e} ions/cm2")
print(f"  rim radius where phi_c is out of reach: {largest_rim_nm:.2f} nm")
print(f"regrowth energy (rough): {regrowth_energy_eV:.1f} eV")
print(f"regrowth prefactor (rough): {regrowth_prefactor_nm_s:.0e} nm/s")
print(f"  wall motion in a year at {use_K:.0f} K:"
      f" {regrowth_speed(use_K)*constants.year:.1e} nm")
print(f"  wall speed at {anneal_K:.0f} K: {regrowth_speed(anneal_K):.1e} nm/s")
print(f"  time to regrow one radius: {radius_nm/regrowth_speed(anneal_K):.1e} s")
print("PASS")
```

Running it gives:

```
one film, L=10r: disks at 1st, 2nd winding: 36 38
deepest union-find tree in test: 3
bound log2(N) for N=99: 6.63
complementarity films, rank 0,1,2: 17 8 19
L/r=10: films 2000, eta_c 1.1301 +- 0.0047
  median eta, 1st and 2nd winding: 0.994 1.281
  std of eta at 1st winding, by count: 0.216
L/r=20: films 2000, eta_c 1.1281 +- 0.0031
  median eta, 1st and 2nd winding: 1.045 1.214
  std of eta at 1st winding, by count: 0.145
L/r=40: films 800, eta_c 1.1304 +- 0.0031
  median eta, 1st and 2nd winding: 1.080 1.184
  std of eta at 1st winding, by count: 0.095
combined eta_c (L/r=20,40): 1.1293 +- 0.0022
covered fraction phi_c: 0.6767 +- 0.0007
Poisson films, eta=1.1: P(rank 0), P(rank 2): 0.337 0.281
  same from averaged counts: 0.353 0.280
coverage from probes at eta_c: 0.6775
track radius (rough): 5.0 nm
film thickness: 30 nm
threshold fluence: 1.438e+12 ions/cm2
  the same: 1.438e-04 ions/angstrom2
contact gap and width: 200 nm; films 400
  median crossing eta: 1.125
  median crossing fluence: 1.432e+12 ions/cm2
  16 % crossed at: 1.277e+12 ions/cm2
  84 % crossed at: 1.599e+12 ions/cm2
threshold if radius is 4.5 nm: 1.775e+12 ions/cm2
threshold if radius is 5.5 nm: 1.188e+12 ions/cm2
radii +-20 %: phi_c 0.6802 +- 0.0017
  fluence change: -2.9 +- 0.5 %
exit radius (assumed): 4.0 nm
  exit-face threshold: 2.247e+12 ions/cm2
beam cone half-angle (assumed): 0.5 deg
  largest fluence decrease: 5.0 %
regrowth rim outer radius (assumed): 5.5 nm
  coverage at eta_c, formula: 0.6157
  coverage at eta_c, probes: 0.6193
  fluence to regain phi_c: 1.798e+12 ions/cm2
  rim radius where phi_c is out of reach: 6.08 nm
regrowth energy (rough): 2.2 eV
regrowth prefactor (rough): 3e+16 nm/s
  wall motion in a year at 300 K: 1.0e-13 nm
  wall speed at 600 K: 1.0e-02 nm/s
  time to regrow one radius: 5.0e+02 s
PASS
```
